**Sixteen Mueller elements from a 5:3 dual-rotating-compensator signal**

The program tests the harmonic table of a polarimeter whose plates turn as $5\theta$ and $3\theta$, and the inversion that yields the sample's Mueller matrix $M$. Here $\delta_1,\delta_2$ are the plate retardances, $F_n$ is the complex amplitude of harmonic $n$ in $x=2\theta$, and $K$ is the signal scale. Signals built from Jones matrices are compared with the derived table for six random real matrices and instrument settings, and the program asserts that each matrix is recovered and that harmonics 9, 12, 14 and 15 are empty. It also asserts the air calibration, the ambiguity between fast and slow axes, the factored overlap matrix, the optimum retardance, and the agreement of the inversion with least squares. The example is a 100 nm oxide on silicon behind two strained windows, with rough optical constants. The output shows full rank 16 for the ratios 5:3 and 5:1, but rank 12 at 5:3 when one plate is a half-wave plate. Among the neglected effects, with the correct calibration kept, an uncorrected reading interval gives the largest error of $m_{ij}/m_{00}$, 0.14, followed by a $1^\circ$ retardance error with 0.015.

## Verification by program

```python
"""Dual-rotating-compensator polarimeter, plate speeds 5:3.

Result under test: the signal I(theta) of polarizer - plate 1 - sample -
plate 2 - analyzer has, in x = 2 theta, only the harmonics
0,1,2,3,4,5,6,7,8,10,11,13,16, and these determine all 16 elements of the
sample Mueller matrix M when no retardance is a multiple of 180 degrees.

Symbols: d1, d2 retardances; C1 = 5 theta + c10, C2 = 3 theta + c20 fast-axis
azimuths; P, A polarizer and analyzer azimuths; phi1 = c10 - P,
phi2 = c20 - A; K = I0/4 signal scale; kap = sin^2(d/2), c = cos^2(d/2),
sig = sin d; F_n = alpha_n - i beta_n the complex amplitude of harmonic n.
Fields vary as exp(-i w t); S3 = 2 Im(conj(Ex) Ey). Angles are in radians
inside the program. The signal side is built from Jones matrices; the
formula side uses the derived harmonic table and its inverse.
"""
import numpy as np
from scipy.optimize import minimize_scalar

deg = np.pi / 180
U = np.array([[1, 0, 0, 1], [1, 0, 0, -1], [0, 1, 1, 0], [0, 1j, -1j, 0]])
U_INV = np.linalg.inv(U)


def mueller(jones):
    return (U @ np.kron(jones, jones.conj()) @ U_INV).real


def element(azimuth, tx, ty):
    """Mueller matrix of an element with Jones diag(tx, ty) on its own axes."""
    c, s = np.cos(azimuth), np.sin(azimuth)
    r = np.array([[c, -s], [s, c]])
    return mueller(r @ np.diag([tx, ty]).astype(complex) @ r.T)


def design(thetas, cfg):
    """Rows w(theta) with signal = w . M.ravel(), from Jones matrices."""
    p, q = cfg.get("ratio", (5, 3))
    t = cfg.get("t", 1.0)       # slow/fast amplitude transmission ratio
    pol, ana = element(cfg["P"], 1, 0), element(cfg["A"], 1, 0)
    rows = []
    for th in thetas:
        w1 = element(p * th + cfg["c10"], 1, t * np.exp(1j * cfg["d1"]))
        w2 = element(q * th + cfg["c20"], 1, t * np.exp(1j * cfg["d2"]))
        g = w1 @ pol @ np.array([cfg["I0"], 0, 0, 0])
        a = (ana @ w2)[0]
        rows.append(np.kron(a, g))
    return np.array(rows)


def angles(n):
    return np.pi * np.arange(n) / n


def harmonics(signal):
    f = 2 * np.fft.rfft(signal) / len(signal)
    f[0] /= 2
    return f


def frame(angle):
    """Stokes components in axes turned by angle."""
    c, s = np.cos(2 * angle), np.sin(2 * angle)
    return np.array([[1, 0, 0, 0], [0, c, s, 0], [0, -s, c, 0], [0, 0, 0, 1]])


def plate_numbers(d):
    return np.sin(d / 2)**2, np.cos(d / 2)**2, np.sin(d)


# Every harmonic n = |5j + 3k| with its pair (j, k)
LINES = {}
pair_count = 0
for j in range(3):
    for k in range(-2, 3):
        if j == 0 and k < 0:
            continue
        n = 5 * j + 3 * k
        LINES[abs(n)] = (j, k) if n >= 0 else (-j, -k)
        pair_count += 1
assert pair_count == len(LINES) == 13
MISSING = [n for n in range(17) if n not in LINES]


def table(m, d1, d2):
    """Derived alpha_n - i beta_n for zero phase offsets and K = 1."""
    k1, c1, s1 = plate_numbers(d1)
    k2, c2, s2 = plate_numbers(d2)
    return {
        0: m[0, 0] + c1 * m[0, 1] + c2 * m[1, 0] + c1 * c2 * m[1, 1],
        1: s1 * k2 / 2 * (-m[2, 3] - 1j * m[1, 3]),
        2: -s1 * s2 / 2 * m[3, 3],
        3: -1j * s2 * (m[3, 0] + c1 * m[3, 1]),
        4: k1 * k2 / 2 * (m[1, 1] + m[2, 2] - 1j * (m[1, 2] - m[2, 1])),
        5: 1j * s1 * (m[0, 3] + c2 * m[1, 3]),
        6: k2 * (m[1, 0] + c1 * m[1, 1] - 1j * (m[2, 0] + c1 * m[2, 1])),
        7: k1 * s2 / 2 * (m[3, 2] + 1j * m[3, 1]),
        8: s1 * s2 / 2 * m[3, 3],
        10: k1 * (m[0, 1] + c2 * m[1, 1] - 1j * (m[0, 2] + c2 * m[1, 2])),
        11: s1 * k2 / 2 * (m[2, 3] + 1j * m[1, 3]),
        13: k1 * s2 / 2 * (-m[3, 2] - 1j * m[3, 1]),
        16: k1 * k2 / 2 * (m[1, 1] - m[2, 2] - 1j * (m[1, 2] + m[2, 1]))}


def dephase(f, cal):
    """Remove scale K and plate phase offsets from the measured lines."""
    return {n: f[n] / cal["K"] * np.exp(-2j * (j * cal["phi1"]
            + k * cal["phi2"])) for n, (j, k) in LINES.items()}


def recover(f, cal, lab=True):
    """Sixteen elements from the lines by the triangular inversion."""
    z = dephase(f, cal)
    al = {n: v.real for n, v in z.items()}
    be = {n: -v.imag for n, v in z.items()}
    k1, c1, s1 = plate_numbers(cal["d1"])
    k2, c2, s2 = plate_numbers(cal["d2"])
    m = np.zeros((4, 4))
    m[1, 1] = (al[4] + al[16]) / (k1 * k2)
    m[2, 2] = (al[4] - al[16]) / (k1 * k2)
    m[1, 2] = (be[16] + be[4]) / (k1 * k2)
    m[2, 1] = (be[16] - be[4]) / (k1 * k2)
    m[1, 3] = (be[1] - be[11]) / (s1 * k2)
    m[2, 3] = (al[11] - al[1]) / (s1 * k2)
    m[3, 1] = (be[13] - be[7]) / (k1 * s2)
    m[3, 2] = (al[7] - al[13]) / (k1 * s2)
    m[3, 3] = (al[8] - al[2]) / (s1 * s2)
    m[0, 1] = al[10] / k1 - c2 * m[1, 1]
    m[0, 2] = be[10] / k1 - c2 * m[1, 2]
    m[0, 3] = -be[5] / s1 - c2 * m[1, 3]
    m[1, 0] = al[6] / k2 - c1 * m[1, 1]
    m[2, 0] = be[6] / k2 - c1 * m[2, 1]
    m[3, 0] = be[3] / s2 - c1 * m[3, 1]
    m[0, 0] = al[0] - c1 * m[0, 1] - c2 * m[1, 0] - c1 * c2 * m[1, 1]
    return frame(-cal["A"]) @ m @ frame(cal["P"]) if lab else m


def true_cal(cfg):
    return dict(K=cfg["I0"] / 4, d1=cfg["d1"], d2=cfg["d2"], P=cfg["P"],
                A=cfg["A"], phi1=cfg["c10"] - cfg["P"],
                phi2=cfg["c20"] - cfg["A"])


# General test: arbitrary real matrices and arbitrary settings
rng = np.random.default_rng(7)
N = 36
for trial in range(6):
    cfg = dict(I0=rng.uniform(1, 5), d1=rng.uniform(0.6, 2.7),
               d2=rng.uniform(0.6, 2.7), P=rng.uniform(-1, 1),
               A=rng.uniform(-1, 1), c10=rng.uniform(-1, 1),
               c20=rng.uniform(-1, 1))
    M_any = rng.normal(size=(4, 4))
    f = harmonics(design(angles(N), cfg) @ M_any.ravel())
    cal = true_cal(cfg)
    expected = table(frame(cfg["A"]) @ M_any @ frame(-cfg["P"]),
                     cfg["d1"], cfg["d2"])
    measured = dephase(f, cal)
    assert max(abs(measured[n] - expected[n]) for n in LINES) < 1e-11
    assert max(abs(f[n]) for n in MISSING + [17, 18]) < 1e-11
    assert np.allclose(recover(f, cal), M_any, atol=1e-9)

# Example instrument and strained-window film sample
lam0, thick, spread, aoi = 633.0, 100.0, 4.0, 70 * deg    # nm, nm, nm, rad
n_ox, n_si = 1.46, 3.88 + 0.02j
win = [(3 * deg, 30 * deg), (2 * deg, -20 * deg)]  # retardance, azimuth
inst = dict(I0=1.0, d1=130 * deg, d2=125 * deg, P=45 * deg, A=45 * deg,
            c10=20 * deg, c20=12 * deg)


def film(d, lam):
    """r_p and r_s of air / oxide / silicon by the summed reflections."""
    idx = np.array([1, n_ox, n_si], complex)
    co = np.sqrt(1 - (np.sin(aoi) / idx)**2)
    ph = np.exp(4j * np.pi * idx[1] * co[1] * d / lam)
    out = []
    for pol in "ps":
        y = idx / co if pol == "p" else idx * co
        r = (y[:-1] - y[1:]) / (y[:-1] + y[1:])
        r = -r if pol == "p" else r
        out.append((r[0] + r[1] * ph) / (1 + r[0] * r[1] * ph))
    return np.array(out)


def film_by_fields(d, lam):
    """Same coefficients from matching tangential fields through the film."""
    idx = np.array([1, n_ox, n_si], complex)
    co = np.sqrt(1 - (np.sin(aoi) / idx)**2)
    b = 2 * np.pi * idx[1] * co[1] * d / lam
    out = []
    for y, sign in ((idx / co, -1), (idx * co, 1)):
        e = np.cos(b) - 1j * np.sin(b) * y[2] / y[1]
        h = -1j * y[1] * np.sin(b) + np.cos(b) * y[2]
        out.append(sign * (y[0] * e - h) / (y[0] * e + h))
    return np.array(out)


assert np.allclose(film(thick, lam0), film_by_fields(thick, lam0), atol=1e-12)
nodes, weights = np.polynomial.legendre.leggauss(7)
weights = weights / 2


def sample(lam, windows=True):
    m = sum(w * mueller(np.diag(film(thick + spread * u, lam)))
            for u, w in zip(nodes, weights))
    if windows:
        w_in, w_out = [element(az, 1, np.exp(1j * ret * lam0 / lam))
                       for ret, az in win]
        m = w_out @ m @ w_in
    return m


M = sample(lam0)


def off_block(m):
    return max(np.abs(m[:2, 2:]).max(), np.abs(m[2:, :2]).max()) / m[0, 0]


assert off_block(sample(lam0, False)) < 1e-12 < off_block(M)

# Calibration on air, with P and A known
D = design(angles(N), inst)
air = harmonics(D @ np.eye(4).ravel())
cal = dict(P=inst["P"], A=inst["A"])
cal["d2"] = 2 * np.arctan(np.sqrt(abs(air[4]) / abs(air[10])))
cal["d1"] = 2 * np.arctan(np.sqrt(abs(air[4]) / abs(air[6])))
cal["phi1"], cal["phi2"] = np.angle(air[10]) / 4, np.angle(air[6]) / 4
if (air[8] * np.exp(-2j * (cal["phi1"] + cal["phi2"]))).real < 0:
    cal["phi2"] += np.pi / 2
cal["K"] = air[0].real / (1 + np.cos(cal["d1"] / 2)**2
                          * np.cos(cal["d2"] / 2)**2)
truth = true_cal(inst)
assert all(abs(cal[key] - truth[key]) < 1e-10 for key in truth)

# Exchanging fast and slow axes in both plates is invisible on air
swapped = dict(inst, c10=inst["c10"] + np.pi / 2, c20=inst["c20"] + np.pi / 2)
assert np.allclose(design(angles(N), swapped) @ np.eye(4).ravel(),
                   D @ np.eye(4).ravel(), atol=1e-12)
F = harmonics(D @ M.ravel())
flip = np.diag([1, 1, 1, -1])
wrong_axis = dict(cal, phi1=cal["phi1"] + np.pi / 2,
                  phi2=cal["phi2"] + np.pi / 2)
assert np.allclose(recover(F, wrong_axis), flip @ M @ flip, atol=1e-10)
M_rec = recover(F, cal)
assert np.allclose(M_rec, M, atol=1e-10)

# Gram matrix, its determinant and the best retardance


def arm_gram(d):
    k, c, s = plate_numbers(d)
    return np.array([[1, c, 0, 0], [c, c * c + k * k / 2, 0, 0],
                     [0, 0, k * k / 2, 0], [0, 0, 0, s * s / 2]])


D0 = design(angles(N), dict(inst, P=0, A=0)) / cal["K"]
gram = D0.T @ D0 / N
assert np.allclose(gram, np.kron(arm_gram(inst["d2"]), arm_gram(inst["d1"])),
                   atol=1e-12)
arm_dets = [plate_numbers(inst[q])[0]**4 * plate_numbers(inst[q])[2]**2 / 8
            for q in ("d1", "d2")]
logdet = np.linalg.slogdet(gram)[1]
assert abs(logdet - 4 * np.log(arm_dets).sum()) < 1e-8


def minus_logdet(d):
    w = design(angles(N), dict(inst, d1=d, d2=d)) / cal["K"]
    return -np.linalg.slogdet(w.T @ w / N)[1]


best = minimize_scalar(minus_logdet, bounds=(1.0, 3.0), method="bounded",
                       options=dict(xatol=1e-8)).x
assert abs(best - np.arccos(-2 / 3)) < 1e-5

# Inversion as a linear operator: least squares and noise
L = np.array([recover(harmonics(e), cal).ravel() for e in np.eye(N)]).T
assert np.allclose(L, np.linalg.pinv(D), atol=1e-9)


def noise_factors(d):
    k, c, s = plate_numbers(d)
    return np.array([1 + 2 * c * c / k**2, 2 / k**2, 2 / k**2, 2 / s**2])


noise = 1e-3 * F[0].real
std = noise * np.sqrt((L**2).sum(axis=1)).reshape(4, 4)
formula_std = noise / cal["K"] / np.sqrt(N) * np.sqrt(
    np.outer(noise_factors(inst["d2"]), noise_factors(inst["d1"])))
assert np.allclose(std, formula_std, rtol=1e-8)


# Rank of the sixteen signal functions for other choices
def rank(**change):
    return np.linalg.matrix_rank(design(angles(72), dict(inst, **change)),
                                 tol=1e-9)


ratios = [(1, 1), (2, 1), (3, 1), (3, 2), (5, 1), (5, 3)]
ranks = {r: rank(ratio=r) for r in ratios}
half_one, half_two = rank(d1=np.pi), rank(d1=np.pi, d2=np.pi)
assert ranks[(5, 3)] == 16 and ranks[(1, 1)] < 16
assert half_one == 12 and half_two == 9


# Neglected effects: largest error of m_ij/m_00
def error(signal):
    m = recover(harmonics(signal), cal)
    return np.abs(m / m[0, 0] - M / M[0, 0]).max()


def changed(**change):
    return design(angles(N), dict(inst, **change)) @ M.ravel()


binned = sum(w * design(angles(N) + u * np.pi / (2 * N), inst)
             for u, w in zip(nodes, weights)) @ M.ravel()
corrected = harmonics(binned) / np.sinc(np.arange(N // 2 + 1) / N)
assert np.allclose(recover(corrected, cal), M, atol=1e-8)
half_band = 2.5
band = 0
for u, w in zip(nodes, weights):
    lam = lam0 + half_band * u
    band = band + w * design(angles(N), dict(
        inst, d1=inst["d1"] * lam0 / lam,
        d2=inst["d2"] * lam0 / lam)) @ sample(lam).ravel()
ideal = D @ M.ravel()
bent = ideal * (1 - 0.01 * ideal / ideal.max())
effects = [("retardance 1 off by 1 deg", error(changed(d1=inst["d1"] + deg))),
           ("plate 1 azimuth off by 0.1 deg",
            error(changed(c10=inst["c10"] + 0.1 * deg))),
           ("5 nm full bandwidth", error(band)),
           ("plate amplitude ratio 0.995", error(changed(t=0.995))),
           ("reading interval uncorrected", error(binned)),
           ("detector 1 % low at peak", error(bent))]

# Missing lines reveal nonlinearity but not plate diattenuation
fine = design(angles(72), inst) @ M.ravel()
f_bent = harmonics(fine * (1 - 0.01 * fine / fine.max()))
f_diat = harmonics(design(angles(72), dict(inst, t=0.995)) @ M.ravel())
leak = max(abs(f_bent[n]) for n in MISSING) / f_bent[0].real
assert max(abs(f_diat[n]) for n in MISSING) < 1e-12
assert leak > 1e-6

# Printed results
r_p, r_s = film(thick, lam0)
print(f"wavelength {lam0:.0f} nm, incidence {aoi/deg:.0f} deg, N = {N}")
print(f"oxide {thick:.0f} nm, uniform spread +/-{spread:.0f} nm")
print(f"index oxide {n_ox}, silicon {n_si.real} + {n_si.imag}i")
print("windows (retardance, azimuth) deg:",
      [(round(a / deg, 1), round(b / deg, 1)) for a, b in win])
print("P, A, C10, C20 (deg):",
      [round(inst[q] / deg, 1) for q in ("P", "A", "c10", "c20")])
print(f"film: |rp/rs| = {abs(r_p/r_s):.4f}, "
      f"arg(rp/rs) = {np.angle(r_p/r_s)/deg:.2f} deg")
print("air |F4|,|F6|,|F10|, F0 (I0 = 1):",
      *[f"{abs(air[n]):.6f}" for n in (4, 6, 10, 0)])
print(f"calibrated d1, d2 = {cal['d1']/deg:.3f}, {cal['d2']/deg:.3f} deg")
print(f"calibrated phi1, phi2 = {cal['phi1']/deg:.3f}, "
      f"{cal['phi2']/deg:.3f} deg; K = {cal['K']:.5f}")
for q in ("d1", "d2"):
    print(f"kappa, c, sigma for {q}:",
          *[f"{v:.5f}" for v in plate_numbers(cal[q])])
print("missing harmonics:", MISSING)
print("n, alpha_n, beta_n (sample, phases removed, K = 1):")
z = dephase(F, cal)
for n in sorted(z):
    print(f"{n:3d} {z[n].real + 0.0:10.6f} {-z[n].imag + 0.0:10.6f}")
print("M' in polarizer/analyzer frames:")
for row in recover(F, cal, lab=False):
    print(*[f"{v:9.5f}" for v in row])
print(f"m00 = {M_rec[0, 0]:.5f}; M/m00 in sample frame:")
for row in M_rec / M_rec[0, 0]:
    print(*[f"{v:9.5f}" for v in row])
dep = np.sqrt(((M_rec**2).sum() / M_rec[0, 0]**2 - 1) / 3)
print(f"depolarization index {dep:.5f}; "
      f"largest off-block m/m00 {off_block(M_rec):.4f}")
print(f"largest recovery error of M: {np.abs(M_rec - M).max():.0e}")
print(f"best common retardance {best/deg:.2f} deg")
print("std of m_ij (incl. m00) over true m00, noise 0.1 % of mean: "
      f"{std.min()/M[0, 0]:.5f} to {std.max()/M[0, 0]:.5f}")
print("rank by ratio:", *[f"{p}:{q}={v}" for (p, q), v in ranks.items()])
print(f"rank, one half-wave plate {half_one}, two {half_two}")
print("largest error of m_ij/m00 from neglected effects:")
for name, value in effects:
    print(f"  {name}: {value:.5f}")
print(f"1 % nonlinearity, unaliased: largest missing line / F0 = {leak:.2e}")
print("PASS")
```

Output:

```
wavelength 633 nm, incidence 70 deg, N = 36
oxide 100 nm, uniform spread +/-4 nm
index oxide 1.46, silicon 3.88 + 0.02i
windows (retardance, azimuth) deg: [(3.0, 30.0), (2.0, -20.0)]
P, A, C10, C20 (deg): [45.0, 45.0, 20.0, 12.0]
film: |rp/rs| = 0.8757, arg(rp/rs) = -79.53 deg
air |F4|,|F6|,|F10|, F0 (I0 = 1): 0.161566 0.035131 0.043783 0.259520
calibrated d1, d2 = 130.000, 125.000 deg
calibrated phi1, phi2 = -25.000, -33.000 deg; K = 0.25000
kappa, c, sigma for d1: 0.82139 0.17861 0.76604
kappa, c, sigma for d2: 0.78679 0.21321 0.81915
missing harmonics: [9, 12, 14, 15]
n, alpha_n, beta_n (sample, phases removed, K = 1):
  0   0.274567   0.000000
  1   0.003472  -0.080782
  2  -0.011011  -0.000000
  3  -0.000000   0.038588
  4   0.099461  -0.005786
  5  -0.000000   0.045032
  6   0.004909   0.029135
  7  -0.001475  -0.090252
  8   0.011011   0.000000
 10   0.006089   0.027424
 11  -0.003472   0.080782
 13   0.001475   0.090252
 16  -0.076926  -0.002007
M' in polarizer/analyzer frames:
  0.27324  -0.00002   0.03596  -0.00163
  0.00001   0.03487  -0.01206  -0.26806
  0.03599   0.00585   0.27293  -0.01152
 -0.00081   0.26827  -0.00438   0.03509
m00 = 0.27324; M/m00 in sample frame:
  1.00000  -0.13160  -0.00008  -0.00597
 -0.13170   0.99888  -0.02140   0.04216
  0.00004   0.04413   0.12762  -0.98105
 -0.00296   0.01605   0.98181   0.12844
depolarization index 0.99935; largest off-block m/m00 0.0441
largest recovery error of M: 9e-16
best common retardance 131.81 deg
std of m_ij (incl. m00) over true m00, noise 0.1 % of mean: 0.00019 to 0.00056
rank by ratio: 1:1=9 2:1=11 3:1=15 3:2=15 5:1=16 5:3=16
rank, one half-wave plate 12, two 9
largest error of m_ij/m00 from neglected effects:
  retardance 1 off by 1 deg: 0.01452
  plate 1 azimuth off by 0.1 deg: 0.00698
  5 nm full bandwidth: 0.00004
  plate amplitude ratio 0.995: 0.00654
  reading interval uncorrected: 0.14424
  detector 1 % low at peak: 0.00371
1 % nonlinearity, unaliased: largest missing line / F0 = 5.45e-04
PASS
```
